**Tilt and coherence length from symmetric rocking curves**

For Lorentzian profiles at fixed scattering angle $2\theta$, the program examines $W\sin\theta/\lambda=W_t\sin\theta/\lambda+1/(2L_W)$, where $W$ is the measured width, $W_t$ the tilt width and $L_W$ is $2\pi$ divided by the size width in $q_x$. With integral breadths, $L_W$ equals the length-weighted mean column length $L=\langle\ell^2\rangle/\langle\ell\rangle$; with FWHM it equals $\pi L/2$. The size profile is computed by quadrature over column lengths, and the FWHM curves use exact scattering angles and a film of finite thickness. The program asserts that straight-line fits recover the input tilt and $L$ within 0.5%, for FWHM and for integral breadths. It also asserts the breadth relation for two length distributions, the squared plot for Gaussian profiles, the open-detector width for a Lorentzian $q_z$ profile, and the half-angle peak shift for an error in the exit angle. For the MoS2 example the output gives a tilt FWHM of 0.300° and $L=40.0$ nm. It also shows how an open detector, a truncated scan, Gaussian profiles, varying illuminated area and random width errors affect the fit, and gives upper estimates for the effects of beam divergence and wafer curvature.

## Numerical verification

```python
# RESULT UNDER TEST
# Rocking curves (fixed 2theta) of symmetric reflections, Lorentzian profiles:
#   W*sin(theta)/lam = W_tilt*sin(theta)/lam + 1/(2*L_W),
#   L_W = 2*pi/(size width in q_x).
# With integral breadths L_W = L = <l^2>/<l>, the length-weighted column length.
# With FWHM L_W = (pi/2)*L, so L = 1/(pi*intercept).
# Symbols: theta Bragg angle, lam wavelength, l column length, xi its mean,
# d layer spacing, n order, Q = 4*pi*sin(theta)/lam, u angle from the peak.
# Lengths in nm, angles in rad unless a label says degrees.
import numpy as np
from scipy.integrate import simpson
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq, minimize_scalar

lam, d, thickness = 0.154, 0.615, 40.0
xi = 20.0
tilt_fwhm = np.radians(0.30)
orders = np.arange(1, 5)
theta = np.arcsin(orders * lam / (2 * d))
k = 2 * np.pi / lam
Q = 2 * k * np.sin(theta)
x = np.sin(theta) / lam

# ---------- size profile from an ensemble of columns ----------
ell = np.linspace(0, 600, 12001)
q_table = 0.02 * np.sinh(np.linspace(0, 6.9, 400))


def ensemble(pdf):
    """Scattered intensity on q_table, averaged over column lengths."""
    return np.array([simpson(pdf * (ell * np.sinc(q * ell / (2 * np.pi)))**2,
                             x=ell) for q in q_table])


def q_area(s):
    """Area over all q; beyond the table the mean intensity is 2/q^2."""
    inner = CubicSpline(q_table, s).integrate(0, q_table[-1])
    return 2 * (inner + 2 / q_table[-1])


def q_fwhm(s):
    curve = CubicSpline(q_table, s)
    return 2 * brentq(lambda q: curve(q) - s[0] / 2, 0, 1)


def weighted_length(pdf):
    return simpson(pdf * ell**2, x=ell) / simpson(pdf * ell, x=ell)


pdf_exp = np.exp(-ell / xi) / xi
pdf_gamma = ell**2 * np.exp(-ell / 10.0) / (2 * 10.0**3)
S_exp, S_gamma = ensemble(pdf_exp), ensemble(pdf_gamma)
L_true, L_gamma = weighted_length(pdf_exp), weighted_length(pdf_gamma)
breadth_exp = q_area(S_exp) / S_exp[0]
breadth_gamma = q_area(S_gamma) / S_gamma[0]
assert np.allclose(S_exp, 2 * xi**2 / (1 + (q_table * xi)**2), rtol=1e-3)
assert abs(L_true / (2 * xi) - 1) < 1e-4
assert abs(breadth_exp * L_true / (2 * np.pi) - 1) < 2e-3
assert abs(breadth_gamma * L_gamma / (2 * np.pi) - 1) < 2e-3
assert abs(q_fwhm(S_exp) * xi / 2 - 1) < 2e-3

log_S = CubicSpline(q_table, np.log(S_exp))


def S(q):
    return np.exp(log_S(np.abs(q)))


# ---------- rocking curves with exact scattering angles ----------
U = np.linspace(-0.12, 0.12, 1201)
du = U[1] - U[0]


def film_rod(dqz):
    return np.sinc(dqz * thickness / (2 * np.pi))**2


def domain_curve(th, exit_offsets, rod=film_rod):
    """Curve of untilted columns, summed over the accepted exit angles."""
    a_in = th + U[:, None]
    a_out = th - U[:, None] + exit_offsets[None, :]
    qx = k * (np.cos(a_out) - np.cos(a_in))
    dqz = k * (np.sin(a_out) + np.sin(a_in)) - 2 * k * np.sin(th)
    return (S(qx) * rod(dqz)).sum(axis=1)


def lorentz(a, fwhm):
    return (fwhm / (2 * np.pi)) / (a**2 + fwhm**2 / 4)


def gauss(a, fwhm):
    return np.exp(-4 * np.log(2) * (a / fwhm)**2)


def peak_of(f):
    return minimize_scalar(lambda a: -f(a), bounds=(-0.01, 0.01),
                           method="bounded", options={"xatol": 1e-9}).x


def fwhm_of(f):
    p = peak_of(f)
    half = f(p) / 2
    return (brentq(lambda a: f(a) - half, p, p + 0.05)
            - brentq(lambda a: f(a) - half, p - 0.05, p))


def with_tilt(K):
    return lambda a: np.sum(K * lorentz(a - U, tilt_fwhm)) * du


def line(widths):
    """Slope and intercept of width*sin(theta)/lam against sin(theta)/lam."""
    return np.polyfit(x, widths * x, 1)


def from_fwhm(widths):
    """Tilt FWHM in degrees and length-weighted column length in nm."""
    slope, intercept = line(widths)
    return np.degrees(slope), 1 / (np.pi * intercept)


narrow = np.array([0.0])
curves = [with_tilt(domain_curve(th, narrow)) for th in theta]
widths = np.array([fwhm_of(f) for f in curves])
slope_F, icpt_F = line(widths)
assert abs(slope_F / tilt_fwhm - 1) < 5e-3
assert abs(icpt_F * np.pi * L_true - 1) < 5e-3

# integral breadths: area over peak height, without the addition rule
breadths = np.array([q_area(S_exp) / q / (np.sum(lorentz(U, tilt_fwhm)
                     * S(q * U)) * du) for q in Q])
slope_B, icpt_B = line(breadths)
tilt_breadth = 1 / lorentz(0.0, tilt_fwhm)
assert abs(slope_B / tilt_breadth - 1) < 5e-3
assert abs(icpt_B * 2 * L_true - 1) < 5e-3

# ---------- open detector ----------
wide = np.linspace(-0.06, 0.06, 601)
h = 0.05  # half width of a Lorentzian q_z profile, for the test only
K_test = domain_curve(theta[-1], wide, lambda z: 1 / (1 + (z / h)**2))
F_test = fwhm_of(CubicSpline(U, K_test))
F_rule = (2 / xi + 2 * h * np.tan(theta[-1])) / Q[-1]
assert abs(F_test / F_rule - 1) < 0.01
open_widths = np.array([fwhm_of(with_tilt(domain_curve(th, wide)))
                        for th in theta])
tilt_open, L_open = from_fwhm(open_widths)

# ---------- one ray with an angular error moves the peak by half of it ----------
ray_error = 1e-3
shift = peak_of(CubicSpline(U, domain_curve(theta[-1], np.array([ray_error]))))
assert abs(shift / (ray_error / 2) - 1) < 0.02
divergence = acceptance = np.radians(0.02)
instrument = (divergence + acceptance) / 2

# ---------- illuminated area varies as 1/sin(incidence angle) ----------
flux_widths = np.array([fwhm_of(lambda a, f=f, th=th: f(a) / np.sin(th + a))
                        for f, th in zip(curves, theta)])
tilt_flux, L_flux = from_fwhm(flux_widths)

# ---------- integral breadth from a scan of limited range ----------
window = np.radians(3.0)
scan = np.linspace(-window, window, 1001)
cut = np.array([simpson([f(a) for a in scan], x=scan) / f(0.0)
                for f in curves])
slope_cut, icpt_cut = line(cut)

# ---------- Gaussian profiles with the same component FWHM ----------
size_fwhm = q_fwhm(S_exp) / Q
g_widths = np.array([fwhm_of(lambda a, s=s: np.sum(gauss(U, s)
                     * gauss(a - U, tilt_fwhm))) for s in size_fwhm])
sq_slope, sq_icpt = np.polyfit(x**2, (g_widths * x)**2, 1)
assert abs(np.sqrt(sq_slope) / tilt_fwhm - 1) < 2e-3
assert abs(np.sqrt(sq_icpt) / (q_fwhm(S_exp) / (4 * np.pi)) - 1) < 2e-3
tilt_g, L_g = from_fwhm(g_widths)

# ---------- wafer curvature and random width errors ----------
beam_height, radius = 1e5, 2e10  # nm: 0.1 mm and 20 m
curvature_icpt = beam_height / (radius * lam)
G = np.linalg.pinv(np.column_stack([x, np.ones_like(x)]))
err = np.sqrt(((G * (0.02 * widths * x))**2).sum(axis=1))

print(f"wavelength {lam:.3f} nm; layer spacing {d:.3f} nm")
print(f"film thickness {thickness:.0f} nm; mean column length {xi:.0f} nm")
print(f"length-weighted column length L = {L_true:.2f} nm")
print(f"tilt: FWHM {np.degrees(tilt_fwhm):.3f} deg, "
      f"integral breadth {np.degrees(tilt_breadth):.3f} deg")
print(f"size profile in q_x: FWHM {q_fwhm(S_exp):.4f} 1/nm, "
      f"integral breadth {breadth_exp:.4f} 1/nm")
print(f"breadth/FWHM: exponential lengths {breadth_exp/q_fwhm(S_exp):.3f}, "
      f"gamma lengths {breadth_gamma/q_fwhm(S_gamma):.3f}")
print(f"gamma lengths: L from moments {L_gamma:.2f} nm, "
      f"from breadth {2*np.pi/breadth_gamma:.2f} nm")
for i, n in enumerate(orders):
    print(f"order {n}: theta {np.degrees(theta[i]):.2f} deg, "
          f"sin(theta)/lam {x[i]:.4f} 1/nm, Q {Q[i]:.2f} 1/nm")
    print(f"  size FWHM {np.degrees(size_fwhm[i]):.3f} deg, "
          f"total FWHM {np.degrees(widths[i]):.3f} deg, "
          f"total breadth {np.degrees(breadths[i]):.3f} deg")
    print(f"  ordinate: FWHM {widths[i]*x[i]:.5f} 1/nm, "
          f"breadth {breadths[i]*x[i]:.5f} 1/nm")
print(f"FWHM line: slope {slope_F:.5f} rad = {np.degrees(slope_F):.3f} deg, "
      f"intercept {icpt_F:.5f} 1/nm")
print(f"  1/(2*intercept) = {1/(2*icpt_F):.2f} nm; "
      f"L = 1/(pi*intercept) = {1/(np.pi*icpt_F):.2f} nm")
print(f"breadth line: slope {slope_B:.5f} rad = {np.degrees(slope_B):.3f} deg, "
      f"intercept {icpt_B:.5f} 1/nm")
print(f"  L = 1/(2*intercept) = {1/(2*icpt_B):.2f} nm")
print(f"open detector: tilt FWHM {tilt_open:.3f} deg, L {L_open:.2f} nm")
print(f"open-detector rule, order 4, Lorentzian q_z half width {h:.2f} 1/nm: "
      f"FWHM {np.degrees(F_test):.4f} deg, rule {np.degrees(F_rule):.4f} deg")
print(f"varying illuminated area: tilt FWHM {tilt_flux:.3f} deg, "
      f"L {L_flux:.2f} nm")
print(f"breadth from scan of +/-{np.degrees(window):.0f} deg: tilt breadth "
      f"{np.degrees(slope_cut):.3f} deg, L {1/(2*icpt_cut):.2f} nm")
print(f"Gaussian profiles on the linear plot: tilt FWHM {tilt_g:.3f} deg, "
      f"L {L_g:.2f} nm")
print(f"Gaussian profiles on the squared plot: tilt FWHM "
      f"{np.degrees(np.sqrt(sq_slope)):.3f} deg, "
      f"size FWHM in q_x {4*np.pi*np.sqrt(sq_icpt):.4f} 1/nm")
print(f"ray error {ray_error*1e3:.2f} mrad: peak shift {shift*1e3:.3f} mrad")
print(f"divergence and acceptance {np.degrees(divergence):.2f} deg each: "
      f"upper estimate of added width {np.degrees(instrument):.3f} deg")
print(f"wafer radius {radius*1e-9:.0f} m, beam height {beam_height*1e-6:.1f} mm: "
      f"upper estimate of added intercept {curvature_icpt:.2e} 1/nm")
print(f"2% random FWHM errors: tilt error {np.degrees(err[0]):.3f} deg, "
      f"relative error of L {100*err[1]/icpt_F:.1f} %")
print("all tests passed")
```

Printed output:

```
wavelength 0.154 nm; layer spacing 0.615 nm
film thickness 40 nm; mean column length 20 nm
length-weighted column length L = 40.00 nm
tilt: FWHM 0.300 deg, integral breadth 0.471 deg
size profile in q_x: FWHM 0.1000 1/nm, integral breadth 0.1571 1/nm
breadth/FWHM: exponential lengths 1.571, gamma lengths 1.360
gamma lengths: L from moments 40.00 nm, from breadth 40.00 nm
order 1: theta 7.19 deg, sin(theta)/lam 0.8130 1/nm, Q 10.22 1/nm
  size FWHM 0.561 deg, total FWHM 0.861 deg, total breadth 1.352 deg
  ordinate: FWHM 0.01221 1/nm, breadth 0.01919 1/nm
order 2: theta 14.50 deg, sin(theta)/lam 1.6260 1/nm, Q 20.43 1/nm
  size FWHM 0.280 deg, total FWHM 0.580 deg, total breadth 0.912 deg
  ordinate: FWHM 0.01647 1/nm, breadth 0.02587 1/nm
order 3: theta 22.06 deg, sin(theta)/lam 2.4390 1/nm, Q 30.65 1/nm
  size FWHM 0.187 deg, total FWHM 0.487 deg, total breadth 0.765 deg
  ordinate: FWHM 0.02073 1/nm, breadth 0.03256 1/nm
order 4: theta 30.05 deg, sin(theta)/lam 3.2520 1/nm, Q 40.87 1/nm
  size FWHM 0.140 deg, total FWHM 0.440 deg, total breadth 0.691 deg
  ordinate: FWHM 0.02498 1/nm, breadth 0.03925 1/nm
FWHM line: slope 0.00524 rad = 0.300 deg, intercept 0.00796 1/nm
  1/(2*intercept) = 62.83 nm; L = 1/(pi*intercept) = 40.00 nm
breadth line: slope 0.00822 rad = 0.471 deg, intercept 0.01250 1/nm
  L = 1/(2*intercept) = 40.00 nm
open detector: tilt FWHM 0.350 deg, L 41.17 nm
open-detector rule, order 4, Lorentzian q_z half width 0.05 1/nm: FWHM 0.2213 deg, rule 0.2213 deg
varying illuminated area: tilt FWHM 0.299 deg, L 39.71 nm
breadth from scan of +/-3 deg: tilt breadth 0.467 deg, L 45.90 nm
Gaussian profiles on the linear plot: tilt FWHM 0.230 deg, L 58.36 nm
Gaussian profiles on the squared plot: tilt FWHM 0.300 deg, size FWHM in q_x 0.1000 1/nm
ray error 1.00 mrad: peak shift 0.500 mrad
divergence and acceptance 0.02 deg each: upper estimate of added width 0.020 deg
wafer radius 20 m, beam height 0.1 mm: upper estimate of added intercept 3.25e-05 1/nm
2% random FWHM errors: tilt error 0.012 deg, relative error of L 4.9 %
all tests passed
```
